# Stopping number of a plasmon-pole electron gas near its threshold

## Question

A proton of mass $M$, charge $e$ and constant velocity $v$ crosses an electron gas at rest. The gas responds linearly, and its undamped modes obey

$$\omega_k^2=\omega_p^2+\left(\frac{\hbar k^2}{2m}\right)^2,\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0 m},$$

where $m$ is the electron mass and $n$ the electron density. The motion is non-relativistic, and the recoil of the proton is left out. SI units are used. The stopping number $L$ is defined through the energy loss per path length,

$$S=\frac{e^2\omega_p^2}{4\pi\varepsilon_0v^2}\,L .$$

(a) Find $L(v)$ and the kinetic energy at which stopping sets in.

(b) Evaluate $L$ for protons of 150 keV, 30 keV and 20 keV.

The valence electrons of diamond are represented by a model gas of assumed density 7 × 10²³ cm$^{-3}$, which gives $\hbar\omega_p=$ 31.1 eV. All numbers below belong to this model.

## Attempt (wrong)

**This attempt contains an error and its answer is wrong.**

Linear response gives $L=\int dk/k$ over the modes with $\omega_k<kv$. At small $k$ the mode frequency is $\omega_p$, so the lower limit is $k_1=\omega_p/v$. At large $k$ it is $\hbar k^2/2m$, so the upper limit is $k_2=2mv/\hbar$. Hence

$$L_{\rm w}=\ln\frac{k_2}{k_1}=\ln\frac{2mv^2}{\hbar\omega_p}.$$

This vanishes at $mv^2=\hbar\omega_p/2$, so stopping sets in at $E=M\hbar\omega_p/4m=$ 14.3 keV. At 30 keV the stopping number is 0.744, and at 20 keV it is 0.338.

## Symptom

Divide the mode frequency by $k$ and complete the square:

$$\frac{\omega_k^2}{k^2}=\frac{\hbar\omega_p}{m}+\left(\frac{\omega_p}{k}-\frac{\hbar k}{2m}\right)^2\ \ge\ \frac{\hbar\omega_p}{m}.$$

The phase velocity of every mode is therefore at least $\sqrt{\hbar\omega_p/m}$. A proton with $mv^2<\hbar\omega_p$ satisfies $\omega_k<kv$ for no $k$, and its stopping number must be zero. The attempt instead gives $L_{\rm w}=\ln 2$ at $mv^2=\hbar\omega_p$, and positive values down to half that $mv^2$.

## Faulty line

The error lies in the limits $k_1=\omega_p/v$ and $k_2=2mv/\hbar$. Each drops one of the two terms of $\omega_k^2$. Put back into the full dispersion relation, they give

$$\omega_{k_1}^2-k_1^2v^2=\left(\frac{\hbar k_1^2}{2m}\right)^2>0,\qquad \omega_{k_2}^2-k_2^2v^2=\omega_p^2>0 .$$

Both points thus lie outside the range $\omega_k<kv$.

## Mended derivation

**Step 1: loss function.** The linear-response energy loss of the proton is

$$S=\frac{e^2}{4\pi\varepsilon_0}\,\frac{2}{\pi v^2}\int_0^\infty\frac{dk}{k}\int_0^{kv}d\omega\,\omega\,\mathrm{Im}\!\left[\frac{-1}{\varepsilon(k,\omega)}\right].$$

The plasmon pole is

$$\frac{1}{\varepsilon(k,\omega)}=1+\frac{\omega_p^2}{(\omega+i0^+)^2-\omega_k^2},$$

and for $\omega>0$ it gives

$$\mathrm{Im}\!\left[\frac{-1}{\varepsilon}\right]=\frac{\pi\omega_p^2}{2\omega_k}\,\delta(\omega-\omega_k).$$

The inner integral equals $\pi\omega_p^2/2$ if $\omega_k<kv$, and zero if $\omega_k>kv$. Comparison with the definition of $L$ leaves

$$L=\int_{\omega_k<kv}\frac{dk}{k}.$$

**Step 2: momentum limits.** The condition $\omega_k=kv$ is a quadratic equation in $k^2$:

$$\frac{\hbar^2}{4m^2}k^4-v^2k^2+\omega_p^2=0,$$

$$k_\pm^2=\frac{2m^2}{\hbar^2}\left[v^2\pm\sqrt{v^4-\left(\frac{\hbar\omega_p}{m}\right)^2}\,\right].$$

For $mv^2>\hbar\omega_p$ both roots are real and positive, and $\omega_k<kv$ holds between them.

**Step 3: integral.** Set $x=mv^2/\hbar\omega_p$. Then

$$L=\frac12\ln\frac{k_+^2}{k_-^2}=\frac12\ln\frac{x+\sqrt{x^2-1}}{x-\sqrt{x^2-1}}=\ln\!\left(x+\sqrt{x^2-1}\right),$$

where the last step uses $(x+\sqrt{x^2-1})(x-\sqrt{x^2-1})=1$. The answer to (a) is

$$\boxed{L=\operatorname{arcosh}\frac{mv^2}{\hbar\omega_p}\ \ (mv^2\ge\hbar\omega_p),\qquad L=0\ \ (mv^2<\hbar\omega_p)}$$

Stopping sets in at $E_{\rm th}=M\hbar\omega_p/2m=$ 28.5 keV, twice the value of the attempt.

## Size of the error

**General form.** Above threshold the difference is

$$L_{\rm w}-L=\ln\frac{2}{1+\sqrt{1-x^{-2}}}.$$

It is positive, equals $\ln 2$ at $x=1$ and falls as $x$ grows. For $x\to\infty$ it tends to $1/(4x^2)$, so $L$ approaches $\ln(2mv^2/\hbar\omega_p)$ in that limit.

The two limits share the error equally. From the quadratic equation $k_+k_-=2m\omega_p/\hbar$, and $k_1k_2$ has the same value. Hence $k_-/k_1=k_2/k_+$, and each end contributes half of $L_{\rm w}-L$.

**Protons in the model gas.** With $E=Mv^2/2$ the variable is $x=E/E_{\rm th}$.

| $E$ (keV) | $x$ | $L_{\rm w}$ (wrong) | $L$ (right) | $L_{\rm w}-L$ |
|---|---|---|---|---|
| 150 | 5.26 | 2.35 | 2.34 | 0.00916 |
| 30 | 1.05 | 0.744 | 0.321 | 0.423 |
| 20 | 0.701 | 0.338 | 0 | 0.338 |

At 150 keV the slip raises the stopping number by 0.39 %. The definition of $S$ gives an energy loss of 262 eV/nm, and the error in it is 1.0 eV/nm. At 30 keV the stopping number is too large by 132 %. At 20 keV the whole predicted loss is spurious, because this energy lies below $E_{\rm th}$.

**Path length.** With the Bohr radius $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$, the energy loss becomes $S=(\hbar\omega_p/a_0)\,L/x$. The path on which the proton slows from 150 keV to 30 keV is then

$$s=\int\frac{dE}{S}=\frac{Ma_0}{2m}\int_{x_2}^{x_1}\frac{x\,dx}{L(x)},$$

where $x_1$ and $x_2$ belong to the initial and final energies. The right stopping number gives $s=$ 373 nm, and the wrong one gives 354 nm. Since $L_{\rm w}>L$ along the whole path, the wrong path is too short, here by 5.0 %.